# Triangular and Parabolic Barriers for Interband Tunnelling in a Uniform Field: test program

```python
"""WKB interband tunnelling through a gap in a uniform field.

Result under test, in atomic units:
  triangular barrier U = Eg*(1-u):    B_tri = 4*sqrt(2m)*Eg**1.5/(3F)
  parabolic barrier  U = Eg*u*(1-u):  B_par = pi*sqrt(2m)*Eg**1.5/(4F)
  B_par/B_tri = 3*pi/16
Eg: gap, m: band-edge mass, F: force on the electron, x: position,
u = F*x/Eg: fraction of the path, B = 2*integral sqrt(2*m*U) dx.
The two-band model has energies +-sqrt((Eg/2)**2 + (v*k)**2),
with v = sqrt(Eg/(2m)). Material inputs are rough typical values, but the ionization
coefficients belong to a higher field than the input field.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.special import airy

HARTREE_EV = const.physical_constants["Hartree energy in eV"][0]
BOHR_M = const.physical_constants["Bohr radius"][0]
FIELD_AU = const.physical_constants["atomic unit of electric field"][0]
CURRENT_AU = const.physical_constants["atomic unit of current"][0]
BOHR_NM = BOHR_M * 1e9
MV_CM = 1e8 / FIELD_AU
J_A_CM2 = CURRENT_AU / (BOHR_M * 100) ** 2


def integral(function, low, high, rel=1e-9):
    return quad(function, low, high, epsabs=0, epsrel=rel, limit=200)[0]


def b_triangular(mass, gap, force):
    return 4 * np.sqrt(2 * mass) * gap**1.5 / (3 * force)


def b_parabolic(mass, gap, force):
    return np.pi * np.sqrt(2 * mass) * gap**1.5 / (4 * force)


def wkb_exponent(barrier, mass, length):
    return 2 * integral(
        lambda x: np.sqrt(2 * mass * max(barrier(x), 0.0)), 0, length)


# Rough inputs for an InGaAs photodiode layer
gap_ev, mass, field_mv, width_nm, temp = 0.75, 0.04, 0.20, 500.0, 300.0
gap, force, width = gap_ev / HARTREE_EV, field_mv * MV_CM, width_nm / BOHR_NM
half_gap, speed = gap / 2, np.sqrt(gap / (2 * mass))
path = gap / force
b_tri, b_par = b_triangular(mass, gap, force), b_parabolic(mass, gap, force)

# Direct quadrature in position, for several masses, gaps and fields
for m_t, g_t, f_t in [(mass, gap, force), (0.2, 0.05, 1e-4), (1.0, 0.3, 0.01)]:
    tri = wkb_exponent(lambda x: g_t - f_t * x, m_t, g_t / f_t)
    par = wkb_exponent(
        lambda x: (g_t**2 / 4 - (f_t * x - g_t / 2) ** 2) / g_t,
        m_t, g_t / f_t)
    assert abs(tri / b_triangular(m_t, g_t, f_t) - 1) < 1e-7
    assert abs(par / b_parabolic(m_t, g_t, f_t) - 1) < 1e-7
    assert abs(par / tri - 3 * np.pi / 16) < 1e-7
tri_quad = wkb_exponent(lambda x: gap - force * x, mass, path)
par_quad = wkb_exponent(
    lambda x: force * x * (1 - force * x / gap), mass, path)
tall_quad = wkb_exponent(
    lambda x: 4 * force * x * (1 - force * x / gap), mass, path)
assert abs(tall_quad / tri_quad - 3 * np.pi / 8) < 1e-7

# Two-band matrix: edge mass from curvature, and energies at imaginary k


def two_band(k):
    return np.array([[half_gap, speed * k], [speed * k, -half_gap]])


k_small = 1e-3 * half_gap / speed
edge = np.linalg.eigvalsh(two_band(k_small))[1] - half_gap
mass_found = k_small**2 / (2 * edge)
assert abs(mass_found / mass - 1) < 1e-5
for u in (0.1, 0.3, 0.8):
    kappa = np.sqrt(2 * mass * gap * u * (1 - u))
    levels = np.linalg.eigvals(two_band(1j * kappa))
    assert np.min(abs(levels - gap * (u - 0.5))) < 1e-10 * gap

# Triangular barrier beyond WKB: exact Airy matching to a flat entry region


def log_airy_transmission(f):
    scale = (2 * mass * f) ** (1 / 3)
    ai, aip, bi, bip = airy(scale * gap / f)
    k_in = np.sqrt(2 * mass * gap)
    psi, slope = bi + 1j * ai, -scale * (bip + 1j * aip)
    incoming = (psi + slope / (1j * k_in)) / 2
    return np.log(scale / (np.pi * k_in * abs(incoming) ** 2))


airy_b = log_airy_transmission(force) - log_airy_transmission(force / 2)
# Tolerance covers the 1/B corrections to the WKB prefactor
assert abs(airy_b / b_tri - 1) < 2e-3

# Parabolic barrier beyond WKB: two-band evolution in momentum space


def interband_probability(f):
    k_end = 30 * np.sqrt(f / speed)

    def rhs(k, c):
        return -1j / f * np.array([half_gap * c[0] + speed * k * c[1],
                                   speed * k * c[0] - half_gap * c[1]])

    start = np.linalg.eigh(two_band(-k_end))[1][:, 0].astype(complex)
    final = solve_ivp(rhs, (-k_end, k_end), start, method="DOP853",
                      rtol=1e-9, atol=1e-11).y[:, -1]
    upper = np.linalg.eigh(two_band(k_end))[1][:, 1]
    return abs(np.vdot(upper, final)) ** 2


evolution = []
for target in (2.0, 5.0):
    f_strong = force * b_par / target
    b_evolved = -np.log(interband_probability(f_strong))
    b_formula = b_parabolic(mass, gap, f_strong)
    # Tolerance covers the finite momentum range
    assert abs(b_evolved - b_formula) < 5e-3
    evolution.append((b_formula, b_evolved))

# Unequal masses: complex bands with a common quadratic term


def unequal_exponent(m_c, m_v):
    v2 = gap * (1 / m_c + 1 / m_v) / 4
    a = (1 / m_c - 1 / m_v) / 4

    def kappa_at(e):
        b, room = v2 + 2 * a * e, half_gap**2 - e**2
        return np.sqrt(2 * room / (b + np.sqrt(b * b + 4 * a * a * room)))

    return 2 * integral(kappa_at, -half_gap, half_gap) / force


m_light, m_heavy = 0.05, 0.45
b_light = unequal_exponent(mass, m_light)
b_heavy = unequal_exponent(mass, m_heavy)
for m_v, found in ((m_light, b_light), (m_heavy, b_heavy)):
    twice_reduced = 2 * mass * m_v / (mass + m_v)
    assert abs(found / b_parabolic(twice_reduced, gap, force) - 1) < 1e-6

# Tunnelling current: sum over transverse momentum from quadrature


def exponent_transverse(kt):
    top = np.sqrt(half_gap**2 + (speed * kt) ** 2)
    return 2 * integral(lambda e: np.sqrt(max(top**2 - e**2, 0.0)),
                        -top, top) / (speed * force)


k_width = np.sqrt(force / (np.pi * speed))
assert abs(exponent_transverse(k_width) - b_par - 1) < 1e-6
window = force * width - gap
flux = integral(lambda k: k / (2 * np.pi) * np.exp(-exponent_transverse(k)),
                0, 6 * k_width, 1e-6)
j_sum = 2 * window / (2 * np.pi) * flux
prefactor = force * window / (4 * np.pi**3 * speed)
j_par, j_tri = prefactor * np.exp(-b_par), prefactor * np.exp(-b_tri)
assert abs(j_sum / j_par - 1) < 1e-5
transverse_mev = k_width**2 / (2 * mass) * HARTREE_EV * 1000

# Thermal generation through midgap traps, and its increase by the field
n_i, lifetime = 7e11, 1e-6
j_thermal = const.e * n_i * width_nm * 1e-7 / (2 * lifetime)
kt_ev = const.k * temp / const.e
kt_au = kt_ev / HARTREE_EV


def trap_exponent(depth):
    return 2 * integral(lambda e: np.sqrt(max(half_gap**2 - e**2, 0.0)),
                        half_gap - depth, half_gap) / (speed * force)


b_trap = trap_exponent(half_gap)
assert abs(b_trap / b_par - 0.5) < 1e-7
enhancement = 1 + integral(
    lambda d: np.exp(d / kt_au - trap_exponent(d)), 0, half_gap, 1e-6) / kt_au
assert j_tri * J_A_CM2 < j_thermal < j_par * J_A_CM2

# Avalanche multiplication averaged over uniformly generated pairs
alpha, beta, width_cm, cells = 8e3, 3e3, width_nm * 1e-7, 400
step = width_cm / cells
kernel = step * (alpha * np.triu(np.ones((cells, cells)), 1)
                 + beta * np.tril(np.ones((cells, cells)), -1)
                 + (alpha + beta) / 2 * np.eye(cells))
gain = np.linalg.solve(np.eye(cells) - kernel, np.ones(cells)).mean()
difference = alpha - beta
reach = (1 - np.exp(-difference * width_cm)) / difference
gain_closed = reach / width_cm / (1 - alpha * reach)
assert abs(gain / gain_closed - 1) < 1e-4

# Residual doping and a hot device
doping, permittivity = 1e15, 13.9
half_drop = (const.e * doping * 1e6 * width_nm * 1e-9
             / (2 * permittivity * const.epsilon_0)) / 1e8
b_peak = b_parabolic(mass, gap, (field_mv + half_drop) * MV_CM)
hot, gap_slope = 358.0, -0.35e-3
gap_hot = gap_ev + gap_slope * (hot - temp)
mass_hot = gap_hot / HARTREE_EV / (2 * speed**2)
b_hot = b_parabolic(mass_hot, gap_hot / HARTREE_EV, force)
ni_ratio = (hot / temp) ** 1.5 * np.exp(
    gap_ev / (2 * kt_ev) - gap_hot / (2 * const.k * hot / const.e))

print(f"Input gap (rough): {gap_ev:.2f} eV")
print(f"Input edge mass (rough): {mass:.3f} electron masses")
print(f"Input field: {field_mv:.2f} MV/cm; width: {width_nm:.0f} nm")
print(f"Temperature: {temp:.0f} K; kT: {kt_ev:.5f} eV")
print(f"Voltage across layer: {field_mv * width_nm / 10:.2f} V")
print(f"Tunnel path: {path * BOHR_NM:.2f} nm = {path * BOHR_NM * 10:.1f} angstrom")
print(f"Peak of parabolic barrier: {gap_ev / 4:.4f} eV")
print(f"Mass from band curvature: {mass_found:.6f} electron masses")
print(f"B triangular, formula: {b_tri:.4f}; quadrature: {tri_quad:.4f}")
print(f"B parabolic, formula: {b_par:.4f}; quadrature: {par_quad:.4f}")
print(f"Ratio by quadrature: {par_quad / tri_quad:.6f}")
print(f"3*pi/16: {3 * np.pi / 16:.6f}")
print(f"Ratio if parabola had peak Eg: {tall_quad / tri_quad:.6f}")
print(f"B triangular from exact Airy field dependence: {airy_b:.4f}")
for b_formula, b_evolved in evolution:
    print(f"Strong field: B formula {b_formula:.4f}, evolution {b_evolved:.4f}")
print(f"exp(-B) triangular: {np.exp(-b_tri):.3e}")
print(f"exp(-B) parabolic: {np.exp(-b_par):.3e}")
print(f"Parabolic/triangular transmission: {np.exp(b_tri - b_par):.3e}")
print(f"Field for triangular B to equal parabolic B: "
      f"{field_mv * b_tri / b_par:.4f} MV/cm")
print(f"Energy window for tunnelling: {window * HARTREE_EV:.3f} eV")
print(f"Current prefactor: {prefactor * J_A_CM2:.3e} A/cm2")
print(f"Tunnel current, parabolic B: {j_par * J_A_CM2:.3e} A/cm2")
print(f"Same by transverse sum: {j_sum * J_A_CM2:.3e} A/cm2")
print(f"Same prefactor, triangular B: {j_tri * J_A_CM2:.3e} A/cm2")
print(f"Mean transverse energy k^2/(2m): {transverse_mev:.2f} meV")
print(f"Rough intrinsic density: {n_i:.1e} cm^-3; lifetime: {lifetime:.1e} s")
print(f"Thermal trap current, no field effect: {j_thermal:.3e} A/cm2")
print(f"Exponent from midgap trap to band: {b_trap:.4f}")
print(f"Field enhancement of trap emission: {enhancement:.1f}")
print(f"Trap current with enhancement: {j_thermal * enhancement:.3e} A/cm2")
print(f"Light-hole mass (rough): {m_light:.2f}; B: {b_light:.3f}")
print(f"Change in exp(-B) alone, light hole, as a factor: {np.exp(b_par - b_light):.3f}")
print(f"Formal two-band case, not a heavy-hole band, valence mass: {m_heavy:.2f}; B: {b_heavy:.3f}")
print(f"Ionization typical of a higher field, electron: {alpha:.0f} /cm; hole: {beta:.0f} /cm")
print(f"Mean avalanche multiplication at that higher field: {gain:.3f}")
print(f"Rough doping: {doping:.1e} cm^-3; permittivity: {permittivity:.1f}")
print(f"Field excess at layer edge: {half_drop:.5f} MV/cm")
print(f"B at peak field: {b_peak:.3f}; factor: {np.exp(b_par - b_peak):.3f}")
print(f"Rough gap slope: {gap_slope * 1000:.2f} meV/K")
print(f"Gap at {hot:.0f} K: {gap_hot:.4f} eV; mass: {mass_hot:.5f}")
print(f"B at {hot:.0f} K: {b_hot:.3f}; factor: {np.exp(b_par - b_hot):.3f}")
print(f"Intrinsic density ratio, {hot:.0f} K to {temp:.0f} K: {ni_ratio:.2f}")
print("all assertions hold")
```

Running it gives:

```
Input gap (rough): 0.75 eV
Input edge mass (rough): 0.040 electron masses
Input field: 0.20 MV/cm; width: 500 nm
Temperature: 300 K; kT: 0.02585 eV
Voltage across layer: 10.00 V
Tunnel path: 37.50 nm = 375.0 angstrom
Peak of parabolic barrier: 0.1875 eV
Mass from band curvature: 0.040000 electron masses
B triangular, formula: 44.3679; quadrature: 44.3679
B parabolic, formula: 26.1349; quadrature: 26.1349
Ratio by quadrature: 0.589049
3*pi/16: 0.589049
Ratio if parabola had peak Eg: 1.178097
B triangular from exact Airy field dependence: 44.3686
Strong field: B formula 2.0000, evolution 2.0001
Strong field: B formula 5.0000, evolution 4.9996
exp(-B) triangular: 5.386e-20
exp(-B) parabolic: 4.464e-12
Parabolic/triangular transmission: 8.289e+07
Field for triangular B to equal parabolic B: 0.3395 MV/cm
Energy window for tunnelling: 9.250 eV
Current prefactor: 4.296e+07 A/cm2
Tunnel current, parabolic B: 1.918e-04 A/cm2
Same by transverse sum: 1.918e-04 A/cm2
Same prefactor, triangular B: 2.314e-12 A/cm2
Mean transverse energy k^2/(2m): 7.17 meV
Rough intrinsic density: 7.0e+11 cm^-3; lifetime: 1.0e-06 s
Thermal trap current, no field effect: 2.804e-06 A/cm2
Exponent from midgap trap to band: 13.0674
Field enhancement of trap emission: 88.6
Trap current with enhancement: 2.485e-04 A/cm2
Light-hole mass (rough): 0.05; B: 27.549
Change in exp(-B) alone, light hole, as a factor: 0.243
Formal two-band case, not a heavy-hole band, valence mass: 0.45; B: 35.420
Ionization typical of a higher field, electron: 8000 /cm; hole: 3000 /cm
Mean avalanche multiplication at that higher field: 1.369
Rough doping: 1.0e+15 cm^-3; permittivity: 13.9
Field excess at layer edge: 0.00325 MV/cm
B at peak field: 25.716; factor: 1.520
Rough gap slope: -0.35 meV/K
Gap at 358 K: 0.7297 eV; mass: 0.03892
B at 358 K: 24.739; factor: 4.037
Intrinsic density ratio, 358 K to 300 K: 19.00
all assertions hold
```
